The exact ground state of an equilateral-triangle hard-wall wire

**1. What fails without the result**

The lowest subband of a rectangular wire follows from separation of variables: one sine across the width, one across the height. A triangular wire offers no such split, because a product X(x)Y(y) that vanishes on the base does not in general vanish on the slanted sides.

A tempting repair is to replace the triangle by a square of the same area. For an equilateral triangle this puts the confinement energy 13 percent too low, as part 7 shows. Six plane waves give the exact answer instead.

**2. The problem and its assumptions**

An electron moves in one band with the same effective mass m in all directions. The potential is flat inside the wire, the walls are impenetrable and the corners are sharp. The wire runs along z, and its cross-section is an equilateral triangle of side a. With

Ψ(x,y,z) = ψ(x,y) exp(i k_z z),

the Schrödinger equation −(ħ²/2m)∇²Ψ = EΨ becomes

−(∂²/∂x² + ∂²/∂y²)ψ = k²ψ, with ψ = 0 on the three sides,  (1)

E = ħ²(k² + k_z²)/(2m).

Here k is the transverse wave number. Multiplying (1) by the complex conjugate of ψ and integrating by parts gives ∫|∇ψ|² = k²∫|ψ|², so k² > 0 and we may take k > 0.

**3. Geometry: three distances with a fixed sum**

Put the corners at (0,0), (a,0) and (a/2,h), where h = √3a/2 is the height. The distances from an inner point to the bottom, left and right sides are

d₁ = y,
d₂ = (√3x − y)/2,
d₃ = (√3(a − x) − y)/2.

Adding them, x and y cancel:

d₁ + d₂ + d₃ = √3a/2 = h.  (2)

The gradients of the distances are the inward unit normals

n₁ = (0, 1), n₂ = (√3/2, −1/2), n₃ = (−√3/2, −1/2).

They satisfy n₁ + n₂ + n₃ = 0, and any two different ones have scalar product −1/2.

A wall that reflects a plane wave reverses the normal part of its wave vector. Reflection in side 1 takes a vector v to v − 2(v·n₁)n₁. Therefore

n₁ → −n₁,
n₂ → n₂ + n₁ = −n₃,
n₃ → n₃ + n₁ = −n₂.

The other two sides act in the same way with the labels permuted. The six wave vectors ±kn₁, ±kn₂, ±kn₃ are thus only exchanged among themselves by reflections. This closed set is the natural place to look for a solution.

**4. Six plane waves and the wall conditions**

Take the general combination

ψ = Σᵢ [Aᵢ exp(ikdᵢ) + Bᵢ exp(−ikdᵢ)].  (3)

Each term solves the differential equation in (1), because dᵢ is linear in x and y with a gradient of unit length. Only the walls remain.

On side 1, d₁ = 0, and (2) gives d₃ = h − d₂. Collecting terms,

ψ = (A₁ + B₁) + [A₂ + B₃ exp(−ikh)] exp(ikd₂) + [B₂ + A₃ exp(ikh)] exp(−ikd₂).

Along the side d₂ runs from 0 to h. For k > 0 the functions 1, exp(ikd₂) and exp(−ikd₂) are linearly independent there, so each coefficient must vanish:

A₁ + B₁ = 0,
A₂ + B₃ exp(−ikh) = 0,
B₂ + A₃ exp(ikh) = 0.

The other sides give the same equations with 1→2→3→1. The first line of each set yields Bᵢ = −Aᵢ. The second and third lines then read

A₂ = A₃ exp(−ikh) and A₂ = A₃ exp(ikh).  (4)

If A₃ were zero, (4) would make A₂ zero, and its cyclic partner would make A₁ zero. A nonzero solution therefore needs exp(ikh) = exp(−ikh), so q = exp(ikh) is +1 or −1. The cyclic relations are now

A₂ = qA₃, A₃ = qA₁, A₁ = qA₂.

Going once round gives A₁ = q³A₁, hence q³ = 1. This excludes q = −1 and leaves q = 1 with three equal amplitudes:

kh = 2πn, n = 1, 2, 3, …  (5)

The value kh = π, which one might guess from a one-dimensional box of width h, is not allowed. A numerical fit confirms this. The six coefficients were chosen to make ψ as small as possible at 120 wall points, relative to its root-sum-square size over those points and 120 inner points. At kh = π the best ratio is still 0.588 for the randomly drawn inner points used; other draws give 0.55 to 0.60. A search over kh between 5.5 and 7.0 finds its minimum at 6.283185, which is 2π to the digits shown.

Choosing A = 1/(2i) and n = 1 gives

ψ = sin(2πd₁/h) + sin(2πd₂/h) + sin(2πd₃/h),  (6)

k² = 4π²/h² = 4π²/(3a²/4) = **16π²/(3a²)**.  (7)

The state is a sum of three standing waves, one perpendicular to each side, and their common wavelength 2π/k equals the height of the triangle.

**5. The state has no node**

Let α = πd₁/h, β = πd₂/h and γ = πd₃/h. By (2), α + β + γ = π, so sin(α+β) = sin γ and cos γ = −cos(α+β). Then

sin 2α + sin 2β = 2 sin(α+β) cos(α−β) = 2 sin γ cos(α−β),
sin 2γ = 2 sin γ cos γ = −2 sin γ cos(α+β).

Adding, and using cos(α−β) − cos(α+β) = 2 sin α sin β,

ψ = 4 sin(πd₁/h) sin(πd₂/h) sin(πd₃/h).  (8)

Inside the triangle every dᵢ lies between 0 and h, so all three factors are positive. On each side one factor vanishes, which shows the wall condition a second time.

**6. Why no other state lies lower**

Equation (5) covers states made from six particular waves. Other states exist, so it remains to show that none of them has a smaller k².

Let u be a real smooth function that vanishes near the walls. Since ψ > 0 inside, we may write u = ψf with f smooth. Then

|∇u|² = ψ²|∇f|² + 2ψf ∇ψ·∇f + f²|∇ψ|².

The last two terms are part of a divergence:

∇·(f²ψ∇ψ) = 2fψ ∇f·∇ψ + f²|∇ψ|² + f²ψ∇²ψ.

Substituting, and using ∇²ψ = −k²ψ,

|∇u|² = ψ²|∇f|² + ∇·(f²ψ∇ψ) + k²u².

The divergence integrates to zero because f vanishes near the walls. Hence

∫|∇u|² = k²∫u² + ∫ψ²|∇f|² ≥ k²∫u².  (9)

Every admissible wave function (square-integrable, with a square-integrable gradient, zero on the walls) is a limit of such u in the norm ∫(u² + |∇u|²), so the inequality holds for all of them. For a complex function, apply it to the real and imaginary parts. The state ψ itself reaches equality, so (7) is the ground level.

The ground state is also unique. Suppose w reaches equality, and let uⱼ be smooth functions of the above kind that approach w. By (9), ∫ψ²|∇(uⱼ/ψ)|² tends to zero. In any region away from the walls ψ has a positive minimum, so the gradient of w/ψ vanishes there, and w is a constant multiple of ψ.

Two numerical tests support this part. For a = 1 and f = 1 + 0.7x − 1.3xy + 0.9y², the difference ∫|∇u|² − k²∫u² and the integral ∫ψ²|∇f|² both come out as 0.136159. (This f does not vanish at the walls, but ψ does, and that also removes the boundary term.) Separately, a finite-element solution of (1), extrapolated from meshes with 40 and 80 steps per side, gives k²a² = 52.63787, against 52.63789 from (7).

**7. Normalization, and comparison with a square**

Set tᵢ = dᵢ/h, so that t₁ + t₂ + t₃ = 1. A uniform average over the triangle is an average over t₁, t₂ ≥ 0, t₁ + t₂ ≤ 1 with density 2. Integrating out one variable, a single t has density 2(1 − t) on 0 < t < 1. For any integer j ≥ 1,

⟨cos 2πjt⟩ = 2∫₀¹(1 − t) cos(2πjt) dt = 0,  (10)

since the cosine integrates to zero over whole periods, and ∫₀¹ t cos(2πjt) dt = [t sin(2πjt)/(2πj)]₀¹ − ∫₀¹ sin(2πjt)/(2πj) dt = 0.

Each square in ψ² therefore averages to ⟨sin² 2πt⟩ = 1/2 − ⟨cos 4πt⟩/2 = 1/2. A cross term is

2 sin 2πt₁ sin 2πt₂ = cos 2π(t₁ − t₂) − cos 2π(t₁ + t₂).

The second cosine equals cos 2πt₃ and averages to zero by (10). For the first, use s = t₁ − t₂ and p = t₁ + t₂, with dt₁dt₂ = ds dp/2. The density in (s,p) is then 1 over |s| ≤ p ≤ 1, so s has density 1 − |s|, and the average is again 2∫₀¹(1 − s) cos 2πs ds = 0. Altogether

⟨ψ²⟩ = 3/2, normalized state = √(2/(3A)) ψ, A = √3a²/4.

At the centroid every tᵢ = 1/3, so ψ = 3 sin 120° = 3√3/2 and the normalized density is (27/4)·2/(3A) = 9/(2A). This is the maximum: ln sin is concave between 0 and π, so the product (8) at fixed α + β + γ is largest when the angles are equal.

A square of area A has k² = 2π²/A = 8π²/(√3a²). The ratio of (7) to this is

(16/3)/(8/√3) = 2/√3 = 1.1547.

The square's value is thus √3/2 = 0.866 of the true one, which is the 13 percent deficit of part 1.

**8. A second case: n = 2, and what the six waves miss**

For n = 2 the angles become α = 2πd₁/h and so on, with sum 2π. Now sin(α+β) = −sin γ and cos(α+β) = cos γ, and the steps of part 5 give

ψ = −4 sin(2πd₁/h) sin(2πd₂/h) sin(2πd₃/h).

This vanishes also on the lines dᵢ = h/2, which join the midpoints of the sides and cut the triangle into four equilateral triangles of side a/2. Each holds a copy of the ground state, up to sign. By (7), halving the side multiplies k² by four, in agreement with (5).

This is not the first excited level. The finite-element solution finds a pair at k²a² = 122.82, which is 2.3333 times the ground value. That pair is quoted here as a numerical result. It lies outside the family (5), which is why the argument of part 6 was needed.

**9. Corners**

Near the corner opposite side 1, d₂ and d₃ are small and d₁ = h − d₂ − d₃. Equation (8) becomes, to leading order,

ψ ≈ 4(π/h)³ d₂d₃(d₂ + d₃).

All three factors are proportional to the distance r from the corner, so ψ falls as r³. With hard walls the electron hardly visits a sharp corner, and small damage there matters little.

Suppose each corner is removed by a straight cut parallel to the opposite side, taking away a small triangle of side b. The gradient energy at stake scales as (b²)² times the area b², that is, as b⁶. Computed at fixed a, the level rises by 0.03 percent for b = 0.1a and by 1.4 percent for b = 0.2a. The growth is a factor of about 51, where the leading-order estimate gives 64. Between b = 0.05a and b = 0.1a the growth is about 60, closer to 64, so a cut of a fifth of the side is too large for leading order to be accurate. The b⁶ law belongs to hard walls. For the wire of part 11, with its finite barrier, ψ does not vanish at the corner; the same cuts raise the level by 0.16 and 2.5 percent, a growth of only about 15.

**10. Worked example: a GaAs wire in AlGaAs**

Take a = 30 nm and m = 0.067 electron masses, a rough typical value for GaAs. Then ħ²/(2m) = 0.56865 eV nm², and

k² = 52.638/(30 nm)² = 0.058487 nm⁻²,
E₁ = 0.56865 × 0.058487 eV = 33.26 meV = 5.329 × 10⁻²¹ J.

The next pair lies at 77.60 meV, a gap of 44.3 meV.

Since E₁ varies as 1/a², a small change δa shifts it by −2E₁δa/a. To this first order, a section whose side is 1 nm shorter has its subband edge raised by 2.2 meV. For a line density n = 2 × 10⁵ per cm, with two spins, the Fermi wave number is πn/2 and the Fermi energy at 0 K is 0.56 meV above the subband edge. With hard walls, then, a long section 1 nm narrower is a barrier about four times as high as the Fermi energy. With the finite barrier of part 11 the rise is 1.3 meV, about 2.3 times the Fermi energy. The comparison is rough in either case: the Fermi energy is that of free electrons, while the Coulomb energy of two electrons at the mean spacing 1/n = 50 nm, with relative permittivity 12.9 and no screening, is 2.2 meV, four times larger.

**11. The model beside a real wire**

GaAs wires embedded in AlGaAs are real structures, but those grown in grooves tend to have rounded, crescent-like sections rather than sharp triangles. The material values used here are rough, and the line density is a low, round choice. The assumption that moves the number most, among those sized here, is the impenetrable wall. With a barrier of 0.25 eV and a barrier mass of 0.092 electron masses, roughly right for 30 percent aluminium, a two-dimensional numerical solution gives 22.9 meV, which is 31 percent below the hard-wall value. For barriers between 0.22 and 0.28 eV the level runs from 22.4 to 23.3 meV, 33 to 30 percent below. The gap shrinks to 30.3 meV.

The size of this shift can be understood by hand. In the barrier ħ²/(2m_b) = 0.56865 × 0.067/0.092 = 0.4141 eV nm². For a flat wall, and neglecting the variation of the wave along it, the wave decays there with

κ = √[(0.250 − 0.033)/0.4141] nm⁻¹ ≈ 0.72 nm⁻¹.

Continuity of ψ and of (1/m) times its normal derivative makes the inner wave, continued as a straight line, reach zero a distance

δ = (m_b/m)/κ = 1.373/0.72 nm ≈ 1.9 nm

outside the wall. Moving all three sides out by δ raises the constant sum in (2) from h to h + 3δ, here from 26.0 to 31.7 nm. The energy falls by the factor (26.0/31.7)² ≈ 0.67, to about 22.4 meV, close to the full solution. The estimate needs a barrier well above the level: it gives 27.3 meV against a full 27.4 meV for a barrier of 1 eV, but 17.1 against 18.9 meV for 0.1 eV. About half of that miss comes from using the hard-wall level in κ; with the estimated level used there self-consistently, the result is 18.1 meV.

The other corrections are smaller for this wire:

- Nonparabolicity: with E(1 + 0.6E) = E₁, energies in eV, the hard-wall level drops by 1.9 percent to 32.6 meV. The same formula lowers the hard-wall gap by 6 percent, to 41.7 meV.
- Electron charge: the potential energy changes by e²n/(4πε) = 2.2 meV from axis to surface of a uniformly charged round wire with relative permittivity 12.9. This is only a scale. For an unscreened, smoothly spread charge distributed as ψ² in the triangle, the drop from the centre is 3 to 4 meV to the middle of a side and 6 to 7 meV to a corner, and to first order the gap shrinks by about 0.9 meV, that is, 2 to 3 percent.

Density and temperature decide whether the ground state alone describes transport. At 0 K free electrons begin to fill the next pair at about 1.8 × 10⁶ per cm with hard walls and 1.5 × 10⁶ per cm with the finite barrier. At the low density used here only temperature populates it. With hard-wall levels and Boltzmann statistics, 29 percent of the electrons sit in higher subbands at 300 K and 0.25 percent at 77 K. The finite barrier makes this worse: the weight of one state at the gap, relative to the lowest, rises from 0.18 to 0.31 at 300 K and from 0.001 to 0.010 at 77 K. Counting only levels bound below the barrier, the shares become about 45 and 2 percent. At 300 K this count holds only for a thin barrier: without band bending, the unbound zone-centre states add a weight of about 0.9 per square micrometre of barrier section, against 1.8 for all bound levels together. At 77 K the Boltzmann form is itself rough, since exp[(μ − E₁)/k_BT], with μ the chemical potential, is 0.33 in that form and not small. With hard-wall levels, Fermi–Dirac statistics give 0.42, and a share of 0.32 percent instead of 0.25; with the finite barrier the share is 2.6 percent instead of 2.0.

Finally, the derivation needs an isotropic mass in the cross-section, which the zone-centre conduction minimum of GaAs provides. If the two transverse masses differ, rescaling one coordinate restores the form of (1) but stretches the triangle, which is then no longer equilateral. The three reflections no longer close on six waves in the way used here, and (7) is no longer exact. It still gives a bound. With (6) as a trial function, threefold symmetry makes the averages of (∂ψ/∂x)² and (∂ψ/∂y)² equal, so (7) with 1/m replaced by the mean of the two inverse masses is an upper bound, correct to first order in their difference. Numerically the true level lies below it by 0.2 percent for a mass ratio of 1.2, about 3 percent for a ratio of 2, and 11 to 13 percent for a ratio of 4.8.

Computed values

```
GEOMETRY, side a = 1
kh of best six-wave fit to the walls: 6.283185 (2 pi = 6.283185)
relative wall misfit at kh = pi: 0.588
k^2 a^2 from formula: 52.63789
k^2 a^2 from finite elements: 52.63787
overlap of formula and finite-element state: 1.00000000
next pair, k^2 a^2 (numerical): 122.8214, 122.8214
ratio of next level to ground level: 2.33333
mean of psi^2 over the triangle: 1.500000
centroid density times area: 4.500000
energy identity, left and right: 0.136159, 0.136159
k^2 relative to square of equal area: 1.15470
psi(2r)/psi(r) near a corner: 7.9999
EXAMPLE INPUTS (rough typical material values)
side: 30.0 nm; height: 25.981 nm
cross-section area: 389.71 nm^2
mass in wire and barrier: 0.067, 0.092 electron masses
barrier: 0.25 eV; nonparabolicity: 0.6 per eV
relative permittivity: 12.9; line density: 2.0e+05 per cm
EXAMPLE RESULTS
hbar^2/(2m): 0.56865 eV nm^2
k_perp^2: 0.058487 nm^-2; k_perp: 0.24184 nm^-1
hard-wall ground energy: 33.259 meV = 5.3286e-21 J
hard-wall next pair: 77.603 meV; gap: 44.345 meV
NEGLECTED EFFECTS
finite-barrier ground energy: 22.89 meV
finite-barrier shift: -31.2 percent
finite-barrier gap to next level: 30.34 meV
nonparabolic hard-wall energy: 32.620 meV
nonparabolic shift: -1.92 percent
corners cut by 10 percent of side: +0.0282 percent in energy
corners cut by 20 percent of side: +1.4448 percent in energy
electrostatic scale e^2 n/(4 pi eps): 2.23 meV
Fermi energy above subband edge at 0 K: 0.561 meV
kT at 300 K and 77 K: 25.85, 6.64 meV
share in higher subbands, 300 K: 29.1 percent
share in higher subbands, 77 K: 0.25 percent
Boltzmann exp((mu-E1)/kT), 300 K and 77 K: 0.118, 0.327
```
